# Confinement energy of a hard-wall InAs film in the two-band model: test program

```python
"""Lowest electron level of a hard-wall film in the symmetric two-band model.
Result under test: E = (G/2)*(sqrt(1 + 4*Ep/G) - 1), Ep = pi^2/(2 m L^2),
G = gap, m = conduction-edge mass, L = thickness, E from the conduction edge.
Hard wall: the conduction envelope f vanishes at both faces; the valence
envelope g is free. P is the interband coupling. Atomic units internally."""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.optimize import brentq

EV = 1.0 / pc["Hartree energy in eV"][0]
NM = 1e-9 / pc["Bohr radius"][0]
thickness_nm = 5.0
L = thickness_nm * NM
gap = 0.354 * EV
mass = 0.023
k_wall = np.pi / L

E_par = k_wall**2 / (2 * mass)
P = np.sqrt(gap / (2 * mass))


def two_band_formula(parabolic, band_gap):
    return band_gap / 2 * (np.sqrt(1 + 4 * parabolic / band_gap) - 1)


E_two = two_band_formula(E_par, gap)


def top_band(k, coupling, band_gap, kinetic=0.0):
    """Upper eigenvalue of the bulk two-band matrix."""
    h = [[kinetic * k**2, coupling * k], [coupling * k, -band_gap]]
    return np.linalg.eigvalsh(np.array(h))[-1]


def grid(steps_per_nm, pad_nm):
    """Difference operator from nodes to midpoints, and barrier indicators."""
    width = thickness_nm + 2 * pad_nm
    cells = round(width * steps_per_nm)
    nodes = np.arange(1, cells) / steps_per_nm
    mids = (np.arange(cells) + 0.5) / steps_per_nm
    depth = np.abs(nodes - width / 2) - thickness_nm / 2
    node_out = np.where(np.abs(depth) < 1e-9, 0.5, (depth > 0) * 1.0)
    mid_out = (np.abs(mids - width / 2) > thickness_nm / 2) * 1.0
    D = np.eye(cells, cells - 1) - np.eye(cells, cells - 1, k=-1)
    return D * steps_per_nm / NM, node_out, mid_out


def grid_two_band(steps_per_nm, pad_nm=0.0, U=0.0, V=0.0):
    """First level above the conduction edge from the coupled equations."""
    D, node_out, mid_out = grid(steps_per_nm, pad_nm)
    H = np.block([[np.diag(U * node_out), P * D.T],
                  [P * D, np.diag(-gap - V * mid_out)]])
    levels = np.linalg.eigvalsh(H)
    return levels[levels > 0][0]


def grid_parabolic(steps_per_nm, pad_nm=0.0, U=0.0, barrier_mass=1.0):
    D, node_out, mid_out = grid(steps_per_nm, pad_nm)
    local_mass = np.where(mid_out > 0, barrier_mass, mass)
    H = D.T @ (D / (2 * local_mass)[:, None]) + np.diag(U * node_out)
    return np.linalg.eigvalsh(H)[0]


# Edge mass and hard-wall levels against direct diagonalization
k_small = 1e-4
assert abs(top_band(k_small, P, gap) * 2 * mass / k_small**2 - 1) < 1e-4
coarse, fine = grid_two_band(25), grid_two_band(50)
assert abs(fine / E_two - 1) < 1e-4
assert abs((coarse - E_two) / (fine - E_two) - 4) < 0.05
assert abs(grid_parabolic(50) / E_par - 1) < 1e-4
assert 0.45 < fine / grid_parabolic(50) < 0.55

# Exact halving occurs where the parabolic energy is twice the gap
L_half = np.pi / np.sqrt(4 * mass * gap)
E_half = top_band(np.pi / L_half, P, gap)
assert abs(E_half / (np.pi**2 / (2 * mass * L_half**2)) - 0.5) < 1e-10
# A very wide gap at the same edge mass restores the parabolic level
wide = 1e4 * gap
assert abs(top_band(k_wall, np.sqrt(wide / (2 * mass)), wide) / E_par - 1) < 1e-3


# Finite barriers: matching formula against the grid
def wall_two_band(U, V):
    def mismatch(E):
        k = np.sqrt(E * (E + gap)) / P
        t = (E + gap) / (P * k) * np.sqrt((U - E) / (E + gap + V))
        return k * L / 2 - np.arctan(t)
    return brentq(mismatch, 1e-9, E_two, xtol=1e-15)


def wall_parabolic(U, barrier_mass):
    def mismatch(E):
        k = np.sqrt(2 * mass * E)
        decay = np.sqrt(2 * barrier_mass * (U - E))
        return k * L / 2 - np.arctan(mass * decay / (barrier_mass * k))
    return brentq(mismatch, 1e-9, E_par, xtol=1e-15)


U, V = 2.5 * EV, 3.0 * EV
barrier_mass = (gap + U + V) / (2 * P**2)
E_two_ox = wall_two_band(U, V)
E_par_ox = wall_parabolic(U, barrier_mass)
grid_two_ox = grid_two_band(50, 2.0, U, V)
grid_par_ox = grid_parabolic(50, 2.0, U, barrier_mass)
# Tolerance covers the second-order grid error at the sharp interfaces
assert abs(grid_two_ox - E_two_ox) < 1e-3 * EV
assert abs(grid_par_ox - E_par_ox) < 1e-3 * EV
assert E_two_ox > E_par_ox
kL_two_ox = np.sqrt(E_two_ox * (E_two_ox + gap)) / P * L
kL_par_ox = np.sqrt(2 * mass * E_par_ox) * L

# With infinite barriers the level depends on V/U: two cases, V/U = 0 and 1
assert abs(wall_two_band(1e12 * EV, V) / E_two - 1) < 1e-5
x_equal = brentq(lambda x: np.sin(x) + 2 * P * x / (L * gap) * np.cos(x),
                 np.pi / 2, np.pi)
E_equal = top_band(x_equal / L, P, gap)
assert abs(wall_two_band(1e7 * EV, 1e7 * EV) / E_equal - 1) < 1e-5

# Split-off band, at the same edge mass
split = 0.39 * EV
P3 = np.sqrt(gap * (gap + split) / (gap + 2 * split / 3) / (2 * mass))


def three_band(k):
    a, b = np.sqrt(2 / 3) * P3 * k, np.sqrt(1 / 3) * P3 * k
    h = [[0, a, b], [a, -gap, 0], [b, 0, -gap - split]]
    return np.linalg.eigvalsh(np.array(h))[-1]


assert abs(three_band(k_small) * 2 * mass / k_small**2 - 1) < 1e-4
E_split = three_band(k_wall)

# Free-electron kinetic term on the conduction diagonal only, at the same edge
# mass; full k.p theory has it on both diagonals
P_free = np.sqrt(gap / 2 * (1 / mass - 1))
assert abs(top_band(k_small, P_free, gap, 0.5) * 2 * mass / k_small**2 - 1) < 1e-4
E_free = top_band(k_wall, P_free, gap, 0.5)

# Wider gap on cooling, at the same coupling
gap_rise = 0.06 * EV
E_cold = top_band(k_wall, P, gap + gap_rise)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Film thickness", thickness_nm, "nm", 1)
show("Gap", gap / EV, "eV", 3)
show("Edge mass", mass, "electron masses", 3)
show("Wavevector pi/L", k_wall * NM, "1/nm")
show("Interband coupling P", P / EV / NM, "eV nm")
show("Parabolic confinement energy", E_par / EV, "eV")
show("4 Ep/G", 4 * E_par / gap)
show("Two-band confinement energy", E_two / EV, "eV")
show("Ratio two-band/parabolic", E_two / E_par)
show("Lowering", (E_par - E_two) / EV, "eV")
show("Grid two-band energy, 50 steps per nm", fine / EV, "eV", 6)
show("Grid shift, 25 to 50 steps per nm", (fine - coarse) / EV * 1e6, "micro-eV", 2)
show("Confinement mass m(1+E/G)", mass * (1 + E_two / gap), "electron masses")
show("First-order expansion Ep-Ep^2/G", (E_par - E_par**2 / gap) / EV, "eV")
show("Twice the gap", 2 * gap / EV, "eV", 3)
show("Thickness for exact halving", L_half / NM, "nm", 3)
show("Split-off splitting, rough input", split / EV, "eV", 2)
show("Level with split-off band", E_split / EV, "eV")
show("Shift from split-off band", (E_split - E_two) / EV, "eV")
show("Ratio to parabolic with split-off band", E_split / E_par)
show("Level with free-electron term in conduction element only", E_free / EV, "eV")
show("Shift from free-electron term in conduction element only", (E_free - E_two) / EV, "eV")
show("Gap rise on cooling, rough input", gap_rise / EV, "eV", 2)
show("Level with wider gap", E_cold / EV, "eV")
show("Shift from wider gap", (E_cold - E_two) / EV, "eV")
show("Oxide conduction offset, round input", U / EV, "eV", 1)
show("Oxide valence offset, round input", V / EV, "eV", 1)
show("Oxide edge mass from same P", barrier_mass, "electron masses", 3)
show("Two-band level, oxide walls", E_two_ox / EV, "eV")
show("Same from grid", grid_two_ox / EV, "eV")
show("Constant-mass level, oxide walls", E_par_ox / EV, "eV")
show("Same from grid", grid_par_ox / EV, "eV")
show("Ratio two-band/constant-mass, oxide walls", E_two_ox / E_par_ox)
show("kL two-band, oxide walls", kL_two_ox, "rad", 3)
show("kL constant-mass, oxide walls", kL_par_ox, "rad", 3)
show("kL, equal infinite offsets", x_equal, "rad", 3)
show("Two-band level, equal infinite offsets", E_equal / EV, "eV")
print("OK")
```

It prints:

```
Film thickness: 5.0 nm
Gap: 0.354 eV
Edge mass: 0.023 electron masses
Wavevector pi/L: 0.6283 1/nm
Interband coupling P: 0.7658 eV nm
Parabolic confinement energy: 0.6540 eV
4 Ep/G: 7.3894
Two-band confinement energy: 0.3357 eV
Ratio two-band/parabolic: 0.5133
Lowering: 0.3183 eV
Grid two-band energy, 50 steps per nm: 0.335669 eV
Grid shift, 25 to 50 steps per nm: 8.91 micro-eV
Confinement mass m(1+E/G): 0.0448 electron masses
First-order expansion Ep-Ep^2/G: -0.5541 eV
Twice the gap: 0.708 eV
Thickness for exact halving: 4.805 nm
Split-off splitting, rough input: 0.39 eV
Level with split-off band: 0.3508 eV
Shift from split-off band: 0.0151 eV
Ratio to parabolic with split-off band: 0.5364
Level with free-electron term in conduction element only: 0.3406 eV
Shift from free-electron term in conduction element only: 0.0050 eV
Gap rise on cooling, rough input: 0.06 eV
Level with wider gap: 0.3168 eV
Shift from wider gap: -0.0189 eV
Oxide conduction offset, round input: 2.5 eV
Oxide valence offset, round input: 3.0 eV
Oxide edge mass from same P: 0.380 electron masses
Two-band level, oxide walls: 0.1670 eV
Same from grid: 0.1671 eV
Constant-mass level, oxide walls: 0.1546 eV
Same from grid: 0.1548 eV
Ratio two-band/constant-mass, oxide walls: 1.0802
kL two-band, oxide walls: 1.926 rad
kL constant-mass, oxide walls: 1.528 rad
kL, equal infinite offsets: 2.078 rad
Two-band level, equal infinite offsets: 0.1872 eV
OK
```
